# Does the Probe's Fourier Bound Limit Transient Absorption?: verification in Python

```python
"""
Result under test: in dispersed transient absorption, the probe's Fourier
bound does not limit the pair (line width, delay response).
 - An unpumped line has its own shape for every probe duration and chirp.
 - A newly filled state appears with a pulse-limited rise, whatever its core width.
 - A bleached state has a precursor at negative delay, decaying at gamma.
 - Coarser spectral resolution shortens that precursor.
Symbols: Gamma = core lifetime width (FWHM, eV); gamma = Gamma/(2 hbar);
tau = probe arrival minus centre of the filling process (fs); p = moved fraction;
b = sigma^2 - i*phi2, where the probe field spectrum is exp(-b*detuning^2/2).
States: U is emptied, V is filled, C is core excited and decays out of the model.
The Lindblad equation is solved in the frame rotating at the line frequency.
"""
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.special import erfc, ndtr, voigt_profile

hbar = const.hbar / const.e * 1e15          # eV fs
Gamma = 0.1                                 # eV
gamma = Gamma / (2 * hbar)                  # 1/fs
probe_fwhm, fill_fwhm = 1.0, 3.0            # fs
p, phi2 = 0.3, 6.0                          # fraction, fs^2
res_fine, res_coarse = 0.05, 0.2            # eV, Gaussian FWHM
to_std = 1 / (2 * np.sqrt(2 * np.log(2)))
sigma = probe_fwhm / (2 * np.sqrt(np.log(2)))
sigma_fill = fill_fwhm * to_std
b_short, b_chirp = sigma**2 + 0j, sigma**2 - 1j * phi2
U, V, C = 0, 1, 2
eps = 1e-3                                  # weak probe coupling

dt = 0.1
t_half = -80 + 0.5 * dt * np.arange(5201)   # includes RK4 midpoints
t = t_half[::2]
energy = 0.01 * np.arange(-400, 401)        # detuning, eV
delta = energy / hbar                       # detuning, rad/fs
fourier = np.exp(1j * np.outer(delta, t)) * dt
centre = len(energy) // 2


def propagate(lower, start, tau, b, fraction, rate=gamma, carrier=0.0):
    """Return coherence spectra, probe spectra and absorbed probability."""
    tau, carrier = np.broadcast_arrays(np.atleast_1d(tau), carrier)
    field = sigma / np.sqrt(b) * np.exp(
        -(t_half[:, None] - tau)**2 / (2 * b)
        - 1j * carrier * t_half[:, None])
    filled = fraction * ndtr(t_half / sigma_fill)
    growth = fraction * np.exp(-t_half**2 / (2 * sigma_fill**2)) / (
        np.sqrt(2 * np.pi) * sigma_fill)
    transfer = growth / (1 - filled)
    m = len(tau)
    rho = np.zeros((m, 3, 3), complex)
    rho[:, start, start] = 1
    gen = np.zeros_like(rho)
    gen[:, C, C] = -rate
    coherence = np.zeros((len(t), m), complex)

    def rhs(r, j):
        gen[:, U, U] = -transfer[j] / 2
        gen[:, C, lower] = 0.5j * eps * field[j]
        gen[:, lower, C] = 0.5j * eps * field[j].conj()
        half = gen @ r
        change = half + half.conj().transpose(0, 2, 1)
        change[:, V, V] += transfer[j] * r[:, U, U]
        return change

    for i in range(len(t) - 1):
        j = 2 * i
        k1 = rhs(rho, j)
        k2 = rhs(rho + dt / 2 * k1, j + 1)
        k3 = rhs(rho + dt / 2 * k2, j + 1)
        k4 = rhs(rho + dt * k3, j + 2)
        rho = rho + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
        coherence[i + 1] = rho[:, C, lower] / (0.5j * eps)
    absorbed = 1 - np.trace(rho, axis1=1, axis2=2).real
    return fourier @ coherence, fourier @ field[::2], absorbed


def absorbance(q, f, rate=gamma):
    return rate * (q / f).real


def measured(position, resolution, q, f):
    """Blur transmitted and reference spectra, then take their ratio."""
    std = resolution * to_std
    weight = np.exp(-(energy - position)**2 / (2 * std**2))
    return (weight @ (gamma * (f.conj() * q).real)) / (weight @ abs(f)**2)


def full_width(x, y):
    fine = np.linspace(x[0], x[-1], 40001)
    values = CubicSpline(x, y)(fine)
    return np.ptp(fine[values >= values.max() / 2])


def rise_time(x, y):
    fine = np.linspace(x[0], x[-1], 40001)
    values = CubicSpline(x, y)(fine)
    top = np.argmax(values >= 0.9)
    return fine[top] - fine[:top][values[:top] <= 0.1][-1]


# Unpumped line: short and chirped probes must give the same Lorentzian.
q0, f0, _ = propagate(V, V, 0.0, b_short, 0.0)
qc, fc, _ = propagate(V, V, 0.0, b_chirp, 0.0)
near = abs(energy) <= 1.0
lorentz = gamma**2 / (gamma**2 + delta**2)
static_error = max(np.max(abs(absorbance(a, f)[near, 0] - lorentz[near]))
                   for a, f in ((q0, f0), (qc, fc)))
assert static_error < 1e-3

# Scanned carrier with undispersed detection: here the bandwidth does limit.
scan = np.linspace(-3, 3, 41)
_, _, absorbed = propagate(V, V, np.zeros(41), b_short, 0.0,
                           carrier=scan / hbar)
scan_width = full_width(scan, absorbed)
axis = np.linspace(-3, 3, 2001)
scan_theory = full_width(axis, voigt_profile(
    axis, hbar / (np.sqrt(2) * sigma), Gamma / 2))
assert abs(scan_width / scan_theory - 1) < 0.01

# Newly filled state, with short and chirped probes and a second core width.
delays = np.arange(-16, 16.1, 0.5)


def filled_theory(b, d, rate):
    z = (delays + 1j * b * d) / np.sqrt(2 * (b + sigma_fill**2))
    return p * rate * (0.5 * erfc(-z) / (rate - 1j * d)).real


gain = {}
for name, b, rate in (("short", b_short, gamma), ("chirp", b_chirp, gamma),
                      ("broad", b_short, 4 * gamma)):
    q, f, _ = propagate(V, U, delays, b, p, rate)
    s = absorbance(q, f, rate)
    for shift in (-10, 0, 10):
        error = abs(s[centre + shift] - filled_theory(
            b, delta[centre + shift], rate))
        assert error.max() < 1e-3
    gain[name] = (q, f, s[centre])
core_change = np.max(abs(gain["short"][2] - gain["broad"][2]))
assert core_change < 1e-3

q, f, _ = gain["short"]
trace = measured(0.0, res_fine, q, f)
response = full_width(delays, CubicSpline(delays, trace)(delays, 1))
response_theory = np.sqrt(2 * probe_fwhm**2 + fill_fwhm**2)
assert abs(response / response_theory - 1) < 0.02
late = np.argmin(abs(delays - 12))
positions = np.linspace(-0.2, 0.2, 201)
line = np.array([measured(x, res_fine, q[:, late], f[:, late])
                 for x in positions])
line_width = full_width(positions, line)
line_theory = full_width(positions, voigt_profile(
    positions, res_fine * to_std, Gamma / 2))
assert abs(line_width / line_theory - 1) < 0.02
bound = 4 * np.log(2) * hbar
assert line_width * response < bound

rise_short = rise_time(delays, gain["short"][2] / p)
rise_chirp = rise_time(delays, gain["chirp"][2] / p)
stretched = probe_fwhm * np.sqrt(1 + (phi2 / sigma**2)**2)
assert rise_short < rise_chirp < 0.5 * stretched

# Bleached state: precursor, its decay, and the effect of the spectrometer.
bleach_delays = np.array([-30.0, -20.0, -10.0, 12.0])
qb, fb, _ = propagate(U, U, bleach_delays, b_short, p)
bleach = absorbance(qb, fb)[centre] - absorbance(q0, f0)[centre, 0]
sudden = -(1 - np.sqrt(1 - p)) * np.exp(gamma * bleach_delays[:3])
# The analytic precursor takes sudden loss; the simulated loss lasts 3 fs.
assert np.all(abs(bleach[:3] / sudden - 1) < 0.02)
assert abs(bleach[3] + p) < 2e-3
decay = 20 / np.log(bleach[2] / bleach[0])
assert abs(decay * gamma - 1) < 0.01

after = np.linspace(0, 250, 25001)          # time after the probe, fs
blurred = {}
for resolution in (res_fine, res_coarse):
    reference = measured(0.0, resolution, q0, f0)[0]
    ratio = measured(0.0, resolution, qb, fb) / reference - 1
    kappa = resolution * to_std / hbar
    window = np.exp(-gamma * after - (kappa * after)**2 / 2)
    for i in (1, 2):
        left = np.sqrt(1 - p * ndtr((bleach_delays[i] + after) / sigma_fill))
        theory = -np.sum((1 - left) * window) / np.sum(window)
        # The theory takes a flat probe spectrum; the simulated one is finite.
        assert abs(ratio[i] / theory - 1) < 0.04
    blurred[resolution] = ratio
assert abs(blurred[res_coarse][2]) < abs(blurred[res_fine][2]) < abs(bleach[2])
total = np.sum((fb.conj() * qb).real, axis=0)
total_change = total / np.sum((f0.conj() * q0).real) - 1
assert abs(total_change[2]) < 2e-3 and abs(total_change[3] + p) < 5e-3

print(f"Core lifetime width Gamma (FWHM): {Gamma:.3f} eV")
print(f"Core coherence decay rate gamma: {gamma:.5f} 1/fs")
print(f"Core coherence time 1/gamma: {1/gamma:.2f} fs")
print(f"Probe intensity FWHM, unchirped: {probe_fwhm:.2f} fs")
print(f"Probe field standard deviation sigma: {sigma:.4f} fs")
print(f"Filling-rate FWHM: {fill_fwhm:.2f} fs")
print(f"Filling-rate standard deviation: {sigma_fill:.4f} fs")
print(f"Moved fraction p: {p:.2f}")
print(f"Gaussian Fourier bound 4 hbar ln2: {bound:.3f} eV fs")
print(f"Probe bandwidth FWHM: {bound/probe_fwhm:.3f} eV")
print(f"Largest static line error, both probes: {static_error:.1e} of peak")
print(f"Carrier scan, undispersed: line FWHM {scan_width:.3f} eV")
print(f"Carrier scan, Voigt prediction: {scan_theory:.3f} eV")
print(f"Fine spectrometer resolution FWHM: {res_fine:.3f} eV")
print(f"Dispersed new line: observed FWHM {line_width:.4f} eV")
print(f"Dispersed new line, Voigt prediction: {line_theory:.4f} eV")
print(f"New line: delay-response FWHM {response:.3f} fs")
print(f"New line: predicted delay-response FWHM {response_theory:.3f} fs")
print(f"Line width times delay response: {line_width*response:.3f} eV fs")
print(f"That product over the Fourier bound: {line_width*response/bound:.3f}")
for x in (-4, -2, 0, 2, 4):
    i = np.argmin(abs(delays - x))
    print(f"New line centre at delay {x:+d} fs: "
          f"{gain['short'][2][i]:.4f} of full peak")
print(f"Second core width for comparison: {4*Gamma:.3f} eV")
print(f"Largest change of new-line trace: {core_change:.1e} of full peak (numerical error)")
print(f"Probe chirp phi2: {phi2:.2f} fs^2")
print(f"Chirped probe intensity FWHM: {stretched:.2f} fs")
print(f"Chirped main-edge scale: {np.sqrt(abs(b_chirp+sigma_fill**2)):.3f} fs")
print(f"10-90 percent rise, unchirped: {rise_short:.2f} fs")
print(f"10-90 percent rise, chirped: {rise_chirp:.2f} fs")
print(f"Sudden-loss precursor limit: {-(1-np.sqrt(1-p)):.4f} of peak")
for i in range(3):
    print(f"Bleach at delay {bleach_delays[i]:+.0f} fs: simulated "
          f"{bleach[i]:.4f}, sudden-loss formula {sudden[i]:.4f} of peak")
print(f"Bleach at delay +12 fs: {bleach[3]:.4f} of peak")
print(f"Precursor decay time from simulation: {decay:.2f} fs")
for resolution in (res_fine, res_coarse):
    print(f"Bleach at -10 fs, resolution {resolution:.2f} eV: "
          f"{blurred[resolution][2]:.4f} of observed peak")
print(f"Spectrally integrated bleach at -10 fs: {abs(total_change[2]):.1e} "
      "of U-line total (magnitude)")
print(f"Spectrally integrated bleach at +12 fs: {total_change[3]:.4f} of U-line total")
print("OK")
```

Printed output:

```
Core lifetime width Gamma (FWHM): 0.100 eV
Core coherence decay rate gamma: 0.07596 1/fs
Core coherence time 1/gamma: 13.16 fs
Probe intensity FWHM, unchirped: 1.00 fs
Probe field standard deviation sigma: 0.6006 fs
Filling-rate FWHM: 3.00 fs
Filling-rate standard deviation: 1.2740 fs
Moved fraction p: 0.30
Gaussian Fourier bound 4 hbar ln2: 1.825 eV fs
Probe bandwidth FWHM: 1.825 eV
Largest static line error, both probes: 1.5e-06 of peak
Carrier scan, undispersed: line FWHM 1.879 eV
Carrier scan, Voigt prediction: 1.879 eV
Fine spectrometer resolution FWHM: 0.050 eV
Dispersed new line: observed FWHM 0.1219 eV
Dispersed new line, Voigt prediction: 0.1218 eV
New line: delay-response FWHM 3.318 fs
New line: predicted delay-response FWHM 3.317 fs
Line width times delay response: 0.404 eV fs
That product over the Fourier bound: 0.222
New line centre at delay -4 fs: 0.0007 of full peak
New line centre at delay -2 fs: 0.0233 of full peak
New line centre at delay +0 fs: 0.1500 of full peak
New line centre at delay +2 fs: 0.2767 of full peak
New line centre at delay +4 fs: 0.2993 of full peak
Second core width for comparison: 0.400 eV
Largest change of new-line trace: 1.2e-06 of full peak (numerical error)
Probe chirp phi2: 6.00 fs^2
Chirped probe intensity FWHM: 16.67 fs
Chirped main-edge scale: 2.514 fs
10-90 percent rise, unchirped: 3.61 fs
10-90 percent rise, chirped: 6.04 fs
Sudden-loss precursor limit: -0.1633 of peak
Bleach at delay -30 fs: simulated -0.0167, sudden-loss formula -0.0167 of peak
Bleach at delay -20 fs: simulated -0.0358, sudden-loss formula -0.0358 of peak
Bleach at delay -10 fs: simulated -0.0765, sudden-loss formula -0.0764 of peak
Bleach at delay +12 fs: -0.3000 of peak
Precursor decay time from simulation: 13.16 fs
Bleach at -10 fs, resolution 0.05 eV: -0.0655 of observed peak
Bleach at -10 fs, resolution 0.20 eV: -0.0185 of observed peak
Spectrally integrated bleach at -10 fs: 1.4e-12 of U-line total (magnitude)
Spectrally integrated bleach at +12 fs: -0.3000 of U-line total
OK
```
